# Gate control of the graphene Schottky barrier and its limits

## Setting

A sheet of graphene lies on an n-type semiconductor and forms a rectifying contact with it. A gate, separated from the graphene by an insulator, changes the graphene's carrier density. Let \(n\) be the net electron density, meaning electrons minus holes per unit area, so that hole doping has \(n<0\). The gate takes the graphene from \(10^{12}\) holes per cm² to \(5\times10^{12}\) electrons per cm². These are the densities present in the graphene itself, not the charge on the gate.

Near each of the two Dirac points the bands are \(E=\pm\hbar v k\), with \(v=10^6\) m/s and \(k\) measured from that point. Each state also has two spin orientations. The Fermi energy \(E_F\) is measured upward from the Dirac energy. Parts (a) to (c) take zero temperature and an ideal contact; parts (d) to (f) relax these assumptions.

## Part (a)

**Question.** Find \(E_F\) as a function of \(n\), including its sign.

**Answer.** In a sheet of area \(A\) with periodic boundaries, each allowed wavevector occupies an area \((2\pi)^2/A\) of \(k\)-space. Two spins and two Dirac points give four electrons per wavevector. For \(n>0\) the upper band is filled out to a circle of radius \(k_F\), so

\[
n=4\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{\pi},
\qquad k_F=\sqrt{\pi n}.
\]

The highest filled state has energy \(\hbar v k_F\). For \(n<0\), electrons are missing from the top of the lower band. The empty states fill a circle with \(k_F=\sqrt{\pi|n|}\), and the highest remaining electron has energy \(-\hbar v k_F\). Both cases are contained in

\[
E_F=\operatorname{sgn}(n)\,\hbar v\sqrt{\pi|n|}.
\]

The square root reflects a density of states that vanishes at the Dirac point. A given added charge therefore moves the Fermi level further when the graphene is nearly neutral.

## Part (b)

**Question.** Neutral graphene has work function \(W_0\) and the semiconductor has electron affinity \(\chi\). Find the ideal barrier \(\Phi\) met by an electron passing from the graphene's Fermi level into the conduction band. State what "ideal" means.

**Answer.** The ideal, or Schottky–Mott, contact has no interface states and no potential drop between the two surfaces. They then share one local vacuum level, which we take as the zero of energy. The image force is also left out, and no bias is applied across the contact.

The Fermi level of neutral graphene is at its Dirac point, which therefore lies at \(-W_0\). We assume that doping fills or empties the bands without moving the Dirac point relative to the local vacuum level. The Fermi level of doped graphene is then at \(-W_0+E_F\), and its work function is \(W=W_0-E_F\). The conduction-band edge at the semiconductor surface is at \(-\chi\). Hence

\[
\Phi=-\chi-(-W_0+E_F)=W_0-\chi-E_F .
\]

Adding electrons raises \(E_F\) and lowers the barrier, while adding holes raises the barrier. The formula describes a barrier as long as \(\Phi>0\).

## Part (c)

**Question.** Show that the ideal barrier falls by about 0.38 eV. How does the barrier respond to a small further change of density?

**Answer.** Label the initial and final states \(i\) and \(f\). Subtraction removes \(W_0\) and \(\chi\), which are the same in both:

\[
\Phi_i-\Phi_f=(W_0-\chi-E_{F,i})-(W_0-\chi-E_{F,f})=E_{F,f}-E_{F,i}.
\]

Since \(E_{F,i}\) is negative, subtracting it adds its magnitude:

\[
\Phi_i-\Phi_f=\hbar v\left(\sqrt{\pi n_f}+\sqrt{\pi|n_i|}\right).
\]

Use \(10^{12}\ \text{cm}^{-2}=0.01\ \text{nm}^{-2}\) and \(\hbar v=0.6582\) eV nm. The Fermi wavevectors are

\[
k_{F,i}=\sqrt{0.01\pi}=0.1772\ \text{nm}^{-1},\qquad
k_{F,f}=\sqrt{0.05\pi}=0.3963\ \text{nm}^{-1}.
\]

Multiplication by \(\hbar v\) gives \(E_{F,i}=-0.117\) eV and \(E_{F,f}=0.261\) eV, so

\[
\Phi_i-\Phi_f=0.261-(-0.117)=0.378\ \text{eV}\approx0.38\ \text{eV}.
\]

As a separate test, the discrete levels of both bands were filled one by one in a periodic square of side 4 µm. The Fermi level rose by 0.3776 eV, against 0.3775 eV from the formula.

The opposite signs of the two densities matter. Subtracting the two magnitudes would give 0.144 eV, which is the fall for a start at \(10^{12}\) *electrons* per cm². Putting the whole change, \(6\times10^{12}\) cm⁻², under one root would give 0.286 eV, which is the fall from neutrality to \(6\times10^{12}\) electrons per cm².

For a small change at fixed sign of \(n\), differentiation gives

\[
\frac{d\Phi}{dn}=-\frac{\hbar v}{2}\sqrt{\frac{\pi}{|n|}}=-\frac{|E_F|}{2|n|}.
\]

At the final density the barrier falls by \(0.261/(2\times5)=0.026\) eV per additional \(10^{12}\) electrons per cm². At the initial density the rate is \(0.117/2=0.058\) eV. The zero-temperature rate diverges as \(n\to0\), though the total change across neutrality stays finite.

The straight bands are adequate here. A nearest-neighbour honeycomb band with bond length 0.142 nm and the same velocity at the Dirac point gives a fall of 0.3774 eV. The velocity matters more: the fall is proportional to \(v\), so a value 10% larger gives 0.415 eV.

## Part (d)

**Question.** At temperature \(T\) the Fermi energy is replaced by the chemical potential \(\mu\), also measured from the Dirac point. Find \(\mu\) at fixed net density for \(|\mu|\gg kT\), where \(k\) here is Boltzmann's constant. Evaluate the barrier fall at 300 K, and find what replaces the divergence at neutrality.

**Answer.** Differentiating \(n=E^2/[\pi(\hbar v)^2]\) gives the density of states \(2E/[\pi(\hbar v)^2]\) at distance \(E\) from the Dirac point. With \(f(y)=1/(e^{y/kT}+1)\), electrons minus holes is

\[
n=\frac{2}{\pi(\hbar v)^2}\int_0^\infty E\,[f(E-\mu)-f(E+\mu)]\,dE .
\]

Take \(\mu>0\). The second term, the holes, is of order \(e^{-\mu/kT}\) and is dropped. In the first, compare the occupation with a sharp step at \(\mu\). The step contributes \(\mu^2/2\). Electrons are missing below \(\mu\) and present above it; writing \(E=\mu\mp kTx\) on the two sides gives

\[
\frac{\mu^2}{2}
-kT\!\int_0^{\mu/kT}\!\frac{\mu-kTx}{e^x+1}\,dx
+kT\!\int_0^\infty\!\frac{\mu+kTx}{e^x+1}\,dx .
\]

Extending the first upper limit to infinity costs another exponentially small error. The terms in \(\mu\) cancel and those in \(kTx\) add:

\[
\frac{\mu^2}{2}+2(kT)^2\int_0^\infty\frac{x\,dx}{e^x+1}
=\frac{\mu^2}{2}+\frac{\pi^2(kT)^2}{6}.
\]

The last integral is \(\pi^2/12\): expanding \(1/(e^x+1)\) in powers of \(e^{-x}\) turns it into \(1-1/2^2+1/3^2-\cdots\). Equating the resulting density to \(E_F^2/[\pi(\hbar v)^2]\) yields

\[
\mu^2\approx E_F^2-\frac{\pi^2}{3}(kT)^2 .
\]

Hole doping gives the same magnitude with a negative sign. The density of states grows away from the Dirac point, so thermal smearing at fixed \(\mu\) would add carriers. Keeping the density fixed requires a smaller \(|\mu|\).

At 300 K, \(kT=0.0259\) eV. Numerical integration of the full expression for \(n\) gives \(\mu_i=-0.107\) eV and \(\mu_f=0.257\) eV, and the approximation agrees with both to better than 1 meV. The fall becomes 0.364 eV.

Near neutrality, where \(|\mu|\ll kT\), expand instead in \(\mu\): \(f(E-\mu)-f(E+\mu)\approx-2\mu f'(E)\). Integration by parts gives \(-\int_0^\infty Ef'\,dE=\int_0^\infty f\,dE=kT\ln2\), so

\[
n\approx\frac{4\ln2\,kT}{\pi(\hbar v)^2}\,\mu .
\]

The barrier now falls linearly as \(n\) rises. At 300 K the magnitude of its slope is \(\pi(0.6582)^2/(4\ln2\times0.0259)\approx19\) eV nm², or 0.19 eV per \(10^{12}\) cm⁻². This slope holds for densities well below about \(10^{11}\) cm⁻², and temperature has removed the divergence.

## Part (e)

**Question.** The semiconductor is silicon with \(10^{16}\) donors per cm³, all ionized. A gap \(d=0.30\) nm separates it from the graphene, and its surface has \(D=10^{12}\) interface states per cm² per eV. These are neutral when filled up to a level \(\phi_0=0.75\) eV below the conduction-band edge. Take \(W_0=4.60\) eV, \(\chi=4.05\) eV and relative permittivity 11.7. How do the silicon charge and the interface states alter the fall?

**Answer.** The ideal barriers are \(0.550+0.117=0.667\) eV initially and \(0.550-0.261=0.289\) eV finally. In the silicon bulk, let the conduction-band edge lie \(\Delta\) above the Fermi level. The electron density there is \(N_c e^{-\Delta/kT}\), where \(N_c\approx2.8\times10^{19}\) cm⁻³ is the effective density of states of the conduction band at 300 K. Neutrality makes it equal to the donor density, so \(\Delta=kT\ln(2.8\times10^{19}/10^{16})=0.205\) eV. The bands therefore bend upward toward the surface by \(B=\Phi-0.205\) eV, which is 0.462 eV and then 0.084 eV.

Let \(U(x)\) be the electron's potential energy relative to the bulk. It equals \(B\) at the surface. Donors contribute positive charge and the remaining conduction electrons are reduced by \(e^{-U/kT}\), so Poisson's equation reads

\[
U''=\frac{q^2N_D}{\varepsilon}\left(1-e^{-U/kT}\right),
\]

where \(q\) is the elementary charge, \(N_D\) the donor density and \(\varepsilon\) the silicon permittivity. Multiply by \(U'\) and integrate from the bulk, where \(U=U'=0\), to the surface. The surface field \(F=|U'|/q\) obeys

\[
F^2=\frac{2N_D}{\varepsilon}\left[B-kT\left(1-e^{-B/kT}\right)\right].
\]

Here \(B\) and \(kT\) are in joules when the other quantities are in SI units. The field falls from 0.037 to 0.014 MV/cm. By Gauss's law the silicon holds \(N_{\rm dep}=\varepsilon F/q\) positive charges per unit area, which fall from \(2.4\times10^{11}\) to \(0.87\times10^{11}\) cm⁻².

If the interface states hold a further \(N_{\rm it}\) positive charges per unit area, the field in the gap is \(q(N_{\rm dep}+N_{\rm it})/\varepsilon_0\), pointing from silicon to graphene. The silicon surface is then at the higher electrostatic potential, which lowers the energy of an electron there:

\[
\Phi=\Phi_{\rm ideal}-\frac{q^2d}{\varepsilon_0}(N_{\rm dep}+N_{\rm it}).
\]

For this gap the coefficient is 0.054 eV per \(10^{12}\) charges per cm². Without interface states, the initial barrier is lowered by about 0.013 eV and the final one by 0.005 eV. The fall is reduced from 0.378 to 0.369 eV.

Now consider the interface states alone. The Fermi level is \(\Phi\) below the conduction-band edge. If \(\Phi>\phi_0\), the states between the two levels have lost electrons and the surface is positive; if \(\Phi<\phi_0\), it is negative. Thus \(N_{\rm it}=D(\Phi-\phi_0)\), provided both levels stay many \(kT\) inside the band gap. With \(\gamma=q^2Dd/\varepsilon_0\),

\[
\Phi=\Phi_{\rm ideal}-\gamma(\Phi-\phi_0)
\quad\Rightarrow\quad
\Phi=\frac{\Phi_{\rm ideal}+\gamma\phi_0}{1+\gamma}.
\]

For fixed \(\gamma\) and \(\phi_0\), every change of the ideal barrier is multiplied by

\[
S=\frac{1}{1+\gamma}.
\]

Here \(\gamma=0.054\) and \(S=0.95\), so the fall is \(0.9485\times0.3775=0.358\) eV. Summing the thermal occupation of the states across the band gap gives the same value.

As \(D\to0\), \(S\to1\) and the ideal result returns. As \(D\to\infty\), \(\Phi\to\phi_0\) and the gate no longer moves the barrier: it is pinned. Ten times more states, \(10^{13}\) cm⁻² eV⁻¹, would give \(\gamma=0.54\), \(S=0.65\) and a fall of about 0.24 eV.

## Part (f)

**Question.** Estimate the image-force lowering and decide whether tunnelling from the bottom of the silicon conduction band competes with thermal emission. Then find the gate-voltage swing for a 30 nm oxide of relative permittivity 3.9, and assess the ideal answer for a real device.

**Answer.** Treat the graphene as a perfect conductor and the silicon field as uniform near the surface. An electron at distance \(x\) is attracted to an image charge at distance \(2x\). Integrating this force from infinity gives the energy \(-q^2/(16\pi\varepsilon x)\). Relative to the unlowered barrier top, the energy is

\[
V(x)=-qFx-\frac{q^2}{16\pi\varepsilon x}.
\]

Setting \(V'=0\) gives \(x_m=\sqrt{q/(16\pi\varepsilon F)}\), where the two terms are equal. The lowering is therefore

\[
2qFx_m=q\sqrt{\frac{qF}{4\pi\varepsilon}} .
\]

For a perfect conductor this is 0.021 eV initially and 0.013 eV finally, which alone would reduce the fall to 0.369 eV. Graphene screens less well. In the perfect-conductor estimate the barrier top lies at \(x_m\approx3\) to 5 nm, while the static screening length of graphene between silicon and the oxide is about 5 nm at the initial density and 2 nm at the final one. The perfect-conductor values therefore overestimate the image attraction, especially for the initial barrier. Correcting them could cancel or reverse their small difference, so this estimate does not settle whether the image force reduces or increases the fall.

For tunnelling, neglect the mobile electrons in the depleted layer. The barrier is then the parabola \(U=B(1-x/w)^2\), with \(w=\sqrt{2\varepsilon B/(q^2N_D)}\). For mass \(m\), the semiclassical transmission at the bottom of the band is \(e^{-G}\), where

\[
G=\frac{2}{\hbar}\int_0^w\!\sqrt{2mU}\,dx
=\frac{w\sqrt{2mB}}{\hbar}=\frac{B}{E_{00}},
\qquad
E_{00}=\frac{\hbar q}{2}\sqrt{\frac{N_D}{m\varepsilon}} .
\]

The light silicon mass, roughly 0.19 electron masses, gives \(E_{00}=1.25\) meV. The thermal factor for reaching the top is \(e^{-B/kT}\), with \(kT=25.9\) meV. Since \(E_{00}\ll kT\), thermal emission dominates tunnelling from the band bottom. This comparison does not calculate tunnelling just below the barrier top.

The gate charge must balance both the graphene and the silicon. For the ideal contact, the gate carries \(n-N_{\rm dep}\) positive charges per unit area, which runs from \(-1.24\times10^{12}\) to \(4.91\times10^{12}\) cm⁻². The gate voltage, measured from the grounded graphene, must supply the oxide's potential drop and the rise of the Fermi level:

\[
\Delta V_G=\frac{q\,t_{\rm ox}}{\varepsilon_{\rm ox}}\,\Delta(n-N_{\rm dep})+\frac{\Delta E_F}{q}
\approx8.56+0.38=8.94\ \text{V}.
\]

Here \(t_{\rm ox}\) and \(\varepsilon_{\rm ox}\) are the oxide thickness and permittivity. Most of the voltage is dropped across the oxide. The largest oxide field is 2.3 MV/cm, below a rough breakdown field of 10 MV/cm.

The real counterpart is the graphene–silicon barristor, a transistor whose gate controls this barrier. The work function, affinity, doping and gap used here are rough typical values; the interface-state density is an assumed value. When temperature, gap drop, interface states and image force act together, the model barrier goes from 0.629 to 0.298 eV. Its fall is 0.33 eV, about 12% below the ideal value. This includes the perfect-conductor image force; leaving that force out gives 0.34 eV. The separate reductions add up to 0.050 eV but the combined reduction is 0.046 eV, so the effects are not simply additive. Of the effects estimated here, interface states reduce the fall most, and their influence grows with their density: the tenfold increase considered in part (e) would by itself remove about a third of the ideal fall. The 0.38 eV result is thus the response of the ideal contact at zero temperature and the stated graphene densities, and the 0.33 eV figure is a model estimate for one set of silicon parameters, with the graphene treated as a perfect conductor in the image force. The numerical output lists the separate contributions.

## Computed values

```
Fermi velocity: 1.0e+06 m/s
Initial hole density: 1.0e+12 cm^-2
Final electron density: 5.0e+12 cm^-2
hbar v: 0.6582 eV nm
Initial kF: 0.1772 nm^-1
Final kF: 0.3963 nm^-1
Initial EF from Dirac point: -0.1167 eV
Final EF from Dirac point: 0.2609 eV
IDEAL BARRIER FALL: 0.3775 eV
Fall from filling levels in a box: 0.3776 eV
Wrong: magnitudes subtracted: 0.1442 eV
Wrong: one root of total change: 0.2858 eV
Ideal fall if v is 10 percent larger: 0.4153 eV
Graphene neutral work function (rough): 4.60 eV
Silicon affinity (rough): 4.05 eV
Barrier at neutrality: 0.550 eV
Initial ideal barrier: 0.6667 eV
Final ideal barrier: 0.2891 eV
Temperature: 300 K
kT: 0.0259 eV
Initial chemical potential at 300 K: -0.1070 eV
Final chemical potential at 300 K: 0.2566 eV
Fall with temperature only: 0.3636 eV
Honeycomb hopping: 3.090 eV
Fall with band curvature only: 0.3774 eV
Silicon donor density: 1.0e+16 cm^-3
Donors / conduction-band density Nc: 3.57e-04
Bulk silicon Ec - EF: 0.2052 eV
Initial silicon surface field: 0.0367 MV/cm
Final silicon surface field: 0.0135 MV/cm
Initial silicon charge: 2.373e+11 e/cm^2
Final silicon charge: 8.741e+10 e/cm^2
Contact gap: 0.30 nm
Fall with gap drop, no interface states: 0.3694 eV
Interface-state density: 1.0e+12 cm^-2 eV^-1
Interface neutral level below Ec (rough): 0.75 eV
Pinning factor S: 0.9485 (no unit)
Fall with interface states only: 0.3581 eV
Initial image lowering: 0.0213 eV
Final image lowering: 0.0129 eV
Fall with image force only: 0.3692 eV
Light electron mass (rough): 0.19 m_e
Tunnelling energy E00: 1.25 meV
Combined-model initial barrier: 0.6288 eV
Combined-model final barrier: 0.2977 eV
Combined-model fall: 0.3311 eV
Oxide thickness: 30 nm
Initial gate charge: -1.237e+12 e/cm^2
Final gate charge: 4.913e+12 e/cm^2
Gate voltage swing, ideal contact: 8.94 V
Largest oxide field: 2.28 MV/cm
Oxide breakdown field (rough): 10 MV/cm
```
